# Leading-order rovibrational averaging of nuclear shielding in a diatomic molecule: a numerical check

```python
"""Rovibrational averages and nuclear shielding of a diatomic molecule.

Result under test, to leading order in b = Be/omega_e, with n = v + 1/2:
  <xi>       = -3 a1 b n + 4 b^2 J(J+1)
  <xi^2>     = 2 b n
  sigma(v,J) = sigma_e + b n (sigma2 - 3 a1 sigma1) + 4 b^2 J(J+1) sigma1
xi = (r - re)/re; potential V = a0 xi^2 (1 + a1 xi + a2 xi^2 + ...);
Be, omega_e: rotational constant and harmonic wavenumber (cm^-1);
sigma1, sigma2: first and second derivatives of the shielding in xi (ppm).
The averages are computed independently from numerical eigenfunctions of
  H = -Be d^2/dxi^2 + V(xi) + Be J(J+1)/(1 + xi)^2.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.special import digamma, lpmv

# Model parameters
Be = 20.0            # cm^-1
depth = 50000.0      # cm^-1
beta = 2.0           # Morse exponent in xi
x = sp.symbols("x", real=True)
morse = depth * (1 - sp.exp(-beta * x)) ** 2
shielding = 500 - 100 * sp.exp(3 * x)


def derivative_at_zero(expression, order):
    return float(sp.diff(expression, x, order).subs(x, 0))


a0 = derivative_at_zero(morse, 2) / 2
a1 = derivative_at_zero(morse, 3) / 6 / a0
a2 = derivative_at_zero(morse, 4) / 24 / a0
omega = 2 * np.sqrt(a0 * Be)
b = Be / omega
sigma_e = derivative_at_zero(shielding, 0)
sigma1 = derivative_at_zero(shielding, 1)
sigma2 = derivative_at_zero(shielding, 2)

# Sinc-function grid for the radial equation
grid = np.linspace(-0.6, 1.2, 301)
step = grid[1] - grid[0]
index = np.arange(grid.size)
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff).astype(float)
sign = np.where(diff % 2 == 0, 1.0, -1.0)
minus_d2 = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2) / step**2

V_morse = sp.lambdify(x, morse, "numpy")(grid)
dV_morse = sp.lambdify(x, sp.diff(morse, x), "numpy")(grid)
sigma_grid = sp.lambdify(x, shielding, "numpy")(grid)


def solve(potential, B, J):
    """Lowest three energies and the grid probabilities of their states."""
    H = B * minus_d2 + np.diag(potential + B * J * (J + 1) / (1 + grid) ** 2)
    energies, vectors = eigh(H, subset_by_index=[0, 2])
    return energies, vectors**2


def formula(v, J, ratio):
    n = v + 0.5
    mean1 = -3 * a1 * ratio * n + 4 * ratio**2 * J * (J + 1)
    mean2 = 2 * ratio * n
    return mean1, mean2, sigma_e + sigma1 * mean1 + sigma2 * mean2 / 2


# Grid solver against the closed-form mean of the Morse ground state
s = 2 * np.sqrt(depth / Be) / beta
closed_mean = (np.log(s) - digamma(s - 1)) / beta
grid_mean = solve(V_morse, Be, 0)[1][:, 0] @ grid
assert abs(grid_mean - closed_mean) < 1e-9

# Harmonic oscillator: level energies, virial theorem, vanishing mean
E_h, P_h = solve(a0 * grid**2, Be, 0)
for v in range(3):
    assert abs(E_h[v] - omega * (v + 0.5)) < 1e-4
    assert abs(a0 * (P_h[:, v] @ grid**2) - E_h[v] / 2) < 1e-4
    assert abs(P_h[:, v] @ grid**2 - 2 * b * (v + 0.5)) < 1e-9
    assert abs(P_h[:, v] @ grid) < 1e-9

# Exact force balance in a rotating, anharmonic, excited state
P_balance = solve(V_morse, Be, 5)[1][:, 1]
potential_force = P_balance @ dV_morse
centrifugal_force = 2 * Be * 30 * (P_balance @ (1 + grid) ** -3)
assert abs(potential_force - centrifugal_force) < 1e-4

# Leading coefficients: heavier and heavier masses in a fixed potential
ratios = np.array([0.001, 0.0005, 0.00025])


def zero_limit(values):
    """Extrapolate to ratio 0, removing linear and quadratic terms."""
    return (values[0] - 6 * values[1] + 8 * values[2]) / 3


poly_a1, poly_a2 = -1.5, 3.0
V_poly = a0 * grid**2 * (1 + poly_a1 * grid + poly_a2 * grid**2)
limits_morse = {}
for name, V, cubic in (("morse", V_morse, a1), ("poly", V_poly, poly_a1)):
    still, turning = [], []
    for ratio in ratios:
        B = Be * (ratio / b) ** 2
        still.append(solve(V, B, 0)[1])
        turning.append(solve(V, B, 1)[1])
    for v in (0, 1):
        n = v + 0.5

        def means(states, f):
            return np.array([P[:, v] @ f for P in states])

        xi_0, xi_1 = means(still, grid), means(turning, grid)
        sq_0, sq_1 = means(still, grid**2), means(turning, grid**2)
        sh_0 = means(still, sigma_grid - sigma_e)
        sh_1 = means(turning, sigma_grid - sigma_e)
        found = [zero_limit(xi_0 / ratios),
                 zero_limit(sq_0 / ratios),
                 zero_limit((xi_1 - xi_0) / (2 * ratios**2)),
                 zero_limit(sh_0 / ratios),
                 zero_limit((sh_1 - sh_0) / (2 * ratios**2))]
        derived = [-3 * cubic * n, 2 * n, 4.0,
                   n * (sigma2 - 3 * cubic * sigma1), 4 * sigma1]
        # tolerance: remaining cubic term of the extrapolation
        assert np.allclose(found, derived, rtol=2e-3, atol=0), (name, v, found)
        if name == "morse":
            limits_morse[v] = found
            if v == 0:
                # orders of the neglected terms: b^2 and b^3 J(J+1)
                cube = means(still, grid**3)
                order_cube = np.log2(cube[1] / cube[2])
                rot_sq = sq_1 - sq_0
                order_rot_sq = np.log2(rot_sq[0] / rot_sq[1])
                assert abs(order_cube - 2) < 0.1
                assert abs(order_rot_sq - 3) < 0.1

# Orientation: average of cos^2(theta) over M, from Legendre functions
nodes, weights = np.polynomial.legendre.leggauss(40)
J_test = 3
cos2 = []
for M in range(-J_test, J_test + 1):
    density = lpmv(abs(M), J_test, nodes) ** 2
    cos2.append((weights @ (density * nodes**2)) / (weights @ density))
assert abs(np.mean(cos2) - 1 / 3) < 1e-12
assert abs(cos2[J_test] - 1 / 3) > 0.05

# Worked example
print(f"Be = {Be:.1f} cm^-1; Morse depth = {depth:.0f} cm^-1; exponent = {beta:.1f}")
print(f"a0 = {a0:.0f} cm^-1; a1 = {a1:.4f}; a2 = {a2:.4f} (dimensionless)")
print(f"omega_e = {omega:.1f} cm^-1; b = Be/omega_e = {b:.6f}")
print(f"sigma_e = {sigma_e:.1f} ppm; sigma1 = {sigma1:.1f} ppm; sigma2 = {sigma2:.1f} ppm")
print(f"Morse ground-state <xi>: closed form {closed_mean:.8f}, grid {grid_mean:.8f}")
print(f"force balance v=1 J=5: <V'> = {potential_force:.4f} cm^-1")
print(f"  centrifugal side = {centrifugal_force:.4f} cm^-1")
print("extrapolated to b = 0, Morse potential, from eigenfunctions:")
for v in (0, 1):
    c = limits_morse[v]
    print(f"  v={v}: <xi>/b = {c[0]:.4f}; <xi^2>/b = {c[1]:.4f}; "
          f"J part of <xi>/(b^2 J(J+1)) = {c[2]:.4f}")
    print(f"  v={v}: (sigma-sigma_e)/b = {c[3]:.2f} ppm; "
          f"J part/(b^2 J(J+1)) = {c[4]:.2f} ppm")
print(f"observed power of b in <xi^3>, v=0: {order_cube:.3f}")
print(f"observed power of b in J part of <xi^2>, v=0: {order_rot_sq:.3f}")
print(f"J={J_test}: <cos^2> for M=0 {cos2[J_test]:.4f}; mean over M {np.mean(cos2):.4f}")

solved_sigma = {}
for v, J in ((0, 0), (0, 1), (0, 5), (1, 0), (1, 5)):
    P = solve(V_morse, Be, J)[1][:, v]
    m1, m2, sig = formula(v, J, b)
    solved_sigma[v, J] = P @ sigma_grid
    print(f"v={v} J={J}: <xi> formula {m1:.6f}, solved {P @ grid:.6f}")
    print(f"  <xi^2> formula {m2:.6f}, solved {P @ grid**2:.6f}")
    print(f"  sigma formula {sig:.3f} ppm, solved {solved_sigma[v, J]:.3f} ppm")

anharmonic = -3 * a1 * sigma1 * b / 2
curvature = sigma2 * b / 2
zero_point = solved_sigma[0, 0] - sigma_e
assert abs(anharmonic + curvature - zero_point) < 0.1 * abs(zero_point)
print(f"zero-point correction, anharmonic part: {anharmonic:.3f} ppm")
print(f"zero-point correction, curvature part: {curvature:.3f} ppm")
print(f"zero-point correction, formula sum: {anharmonic + curvature:.3f} ppm")
print(f"zero-point correction, solved: {zero_point:.3f} ppm")

rot_formula = 4 * b**2 * sigma1
rot_solved = (solved_sigma[0, 1] - solved_sigma[0, 0]) / 2
assert abs(rot_formula - rot_solved) < 0.2 * abs(rot_solved)
print(f"rotational coefficient of J(J+1), formula: {rot_formula:.5f} ppm")
print(f"rotational coefficient of J(J+1), solved v=0: {rot_solved:.5f} ppm")

# Doubling the reduced mass halves Be and leaves V and sigma(xi) unchanged
heavy_sigma = solve(V_morse, Be / 2, 0)[1][:, 0] @ sigma_grid
shift_formula = formula(0, 0, b / np.sqrt(2))[2] - formula(0, 0, b)[2]
shift_solved = heavy_sigma - solved_sigma[0, 0]
assert abs(shift_formula - shift_solved) < 0.15 * abs(shift_solved)
print(f"doubled reduced mass: b = {b / np.sqrt(2):.6f}")
print(f"  sigma(0,0) solved = {heavy_sigma:.3f} ppm")
print(f"  isotope change heavy - light, formula: {shift_formula:.3f} ppm")
print(f"  isotope change heavy - light, solved: {shift_solved:.3f} ppm")
print("all tests passed")
```

Printed output:

```
Be = 20.0 cm^-1; Morse depth = 50000 cm^-1; exponent = 2.0
a0 = 200000 cm^-1; a1 = -2.0000; a2 = 2.3333 (dimensionless)
omega_e = 4000.0 cm^-1; b = Be/omega_e = 0.005000
sigma_e = 400.0 ppm; sigma1 = -300.0 ppm; sigma2 = -900.0 ppm
Morse ground-state <xi>: closed form 0.01522075, grid 0.01522075
force balance v=1 J=5: <V'> = 1134.1005 cm^-1
  centrifugal side = 1134.1005 cm^-1
extrapolated to b = 0, Morse potential, from eigenfunctions:
  v=0: <xi>/b = 3.0000; <xi^2>/b = 1.0000; J part of <xi>/(b^2 J(J+1)) = 4.0000
  v=0: (sigma-sigma_e)/b = -1350.00 ppm; J part/(b^2 J(J+1)) = -1200.00 ppm
  v=1: <xi>/b = 9.0000; <xi^2>/b = 3.0000; J part of <xi>/(b^2 J(J+1)) = 4.0000
  v=1: (sigma-sigma_e)/b = -4050.01 ppm; J part/(b^2 J(J+1)) = -1200.01 ppm
observed power of b in <xi^3>, v=0: 2.004
observed power of b in J part of <xi^2>, v=0: 3.008
J=3: <cos^2> for M=0 0.5111; mean over M 0.3333
v=0 J=0: <xi> formula 0.015000, solved 0.015221
  <xi^2> formula 0.005000, solved 0.005386
  sigma formula 393.250 ppm, solved 392.846 ppm
v=0 J=1: <xi> formula 0.015200, solved 0.015426
  <xi^2> formula 0.005000, solved 0.005394
  sigma formula 393.190 ppm, solved 392.779 ppm
v=0 J=5: <xi> formula 0.018000, solved 0.018306
  <xi^2> formula 0.005000, solved 0.005514
  sigma formula 392.350 ppm, solved 391.837 ppm
v=1 J=0: <xi> formula 0.045000, solved 0.046692
  <xi^2> formula 0.015000, solved 0.017864
  sigma formula 379.750 ppm, solved 376.816 ppm
v=1 J=5: <xi> formula 0.048000, solved 0.049960
  <xi^2> formula 0.015000, solved 0.018255
  sigma formula 378.850 ppm, solved 375.563 ppm
zero-point correction, anharmonic part: -4.500 ppm
zero-point correction, curvature part: -2.250 ppm
zero-point correction, formula sum: -6.750 ppm
zero-point correction, solved: -7.154 ppm
rotational coefficient of J(J+1), formula: -0.03000 ppm
rotational coefficient of J(J+1), solved v=0: -0.03347 ppm
doubled reduced mass: b = 0.003536
  sigma(0,0) solved = 395.028 ppm
  isotope change heavy - light, formula: 1.977 ppm
  isotope change heavy - light, solved: 2.182 ppm
all tests passed
```
